How much silicon does a growing thermal oxide consume?

**Question**

I am working on an exercise about the thermal oxidation of silicon. It asks me to use the "molecular densities" of silicon and amorphous silica to show that each nanometre of oxide uses up about 0.44 nm of silicon.

I can see that the oxide must get its silicon from the wafer, so I compared the volumes that hold the same number of silicon atoms. Then I reasoned that a thickness is a length, and that a length goes as the cube root of a volume. That gave me 0.76 instead of 0.44. If I leave out the cube root I get the requested number, but I don't see why I may leave it out.

Two more things bother me. Silicon surfaces of different orientation have different numbers of atoms per area, so shouldn't the answer depend on the orientation? And oxidation slows down as the oxide thickens, so shouldn't it depend on the growth time as well? Finally, how seriously should I take the second digit of 0.44?

**Answer**

Your comparison of volumes is right. The cube root belongs to a body that is free to swell in all three directions, and an oxide film on a wafer is not free to do so. I will set up the atom balance first and then return to the cube root, because one equation covers both situations.

**What is being counted**

Take a flat, initially bare silicon surface of area A. After oxidation it carries an oxide of thickness x, and a silicon layer of thickness x_Si has disappeared. Both thicknesses are taken at room temperature. I make three assumptions:

1. Every silicon atom taken from the crystal ends up in the oxide. None evaporates and none wanders off into the wafer.
2. The oxide is uniform and has the composition SiO₂.
3. The oxide covers the same area A as the silicon it came from.

Amorphous silica is a continuous network and contains no separate SiO₂ molecules. Its "molecular density" therefore means the number of SiO₂ formula units per volume, which I call N_ox. For silicon the corresponding quantity is the number of atoms per volume, N_Si.

The reaction is

Si + O₂ → SiO₂

in dry oxygen, and

Si + 2 H₂O → SiO₂ + 2 H₂

in steam. Either way, one silicon atom makes one formula unit. The silicon layer that vanished held N_Si A x_Si atoms, and the oxide holds N_ox A x of them. By the first assumption these numbers are equal:

N_Si A x_Si = N_ox A x.

Divide both sides by N_Si A:

x_Si = r x, with r = N_ox / N_Si.

The area has cancelled, and what remains is a plain ratio of densities, without a cube root. Oxygen does not appear in the balance because it comes from the gas. Its effect is contained in N_ox: the oxygen atoms take up room, so a given volume of oxide holds fewer silicon atoms than the same volume of crystal.

**The two densities**

Silicon has the diamond structure. Its cubic cell has edge a = 0.5431 nm, and the atoms in it are counted as follows. The 8 corner atoms are each shared by eight cells and contribute 8 × 1/8 = 1. The 6 face atoms are each shared by two cells and contribute 6 × 1/2 = 3. Another 4 atoms lie wholly inside. The total is 8, so

N_Si = 8 / a³ = 8 / (0.5431 nm)³ = 49.94 nm⁻³.

For the oxide we start from the mass density ρ. I take ρ = 2.20 g/cm³, a usual value for amorphous silica. The molar mass of SiO₂ is M = 60.083 g/mol. Dividing ρ by M gives moles per volume, and multiplying by Avogadro's constant N_A gives formula units per volume:

N_ox = ρ N_A / M
= (2.20 g/cm³)(6.022 × 10²³ mol⁻¹) / (60.083 g/mol)
= 2.205 × 10²² cm⁻³.

One cubic centimetre is 10²¹ nm³, so N_ox = 22.05 nm⁻³. The ratio is

r = 22.05 / 49.94 = 0.4415.

This is the 0.44 nm of silicon per nanometre of oxide that you were asked for.

The same result can be written with molar volumes, which avoids Avogadro's constant. A mole of silicon atoms occupies 12.059 cm³, and a mole of SiO₂ units occupies M/ρ = 27.31 cm³. Since the number density is N_A divided by the molar volume, the ratio of densities is the inverse ratio of molar volumes:

r = 12.059 / 27.31 = 0.4415.

Read the other way round, the material swells by a factor 1/r = 2.265 when it oxidizes.

Note that the ratio of the mass densities would not do. Silica and silicon have similar mass densities, but more than half of the mass of silica is oxygen, which did not come from the wafer.

**Where the cube root went**

Suppose that the oxide were able to spread sideways, so that each lateral length grew by a factor λ. The oxide would then cover the area λ²A, and the balance would read

N_Si A x_Si = N_ox λ² A x,

which gives

x_Si / x = r λ².

For a film held by a wafer, λ = 1, and we recover x_Si/x = r.

For a body that swells equally in all directions, the thickness grows by the same factor as the lateral lengths, so x/x_Si = λ. Put this into the balance:

1/λ = r λ², hence λ³ = 1/r, hence x_Si/x = 1/λ = r^(1/3) = 0.761.

That is your 0.76. It is the correct answer to a different question. A free silica cube with an edge of 20 nm contains the silicon atoms of a crystal cube with an edge of 0.761 × 20 nm, or about 15.2 nm.

Why is λ = 1 right for the wafer? The oxide is bonded to a crystal that is far thicker than the film and keeps its lateral size. Free swelling would lengthen each side by a factor 1/0.761, or about 31 percent. The film cannot store a strain of that size elastically. The network rearranges as it forms, and the extra volume goes in the one direction that is open, which is outwards. A small elastic strain does remain after cooling, and I estimate its effect below.

**Orientation**

You are right that the number of atoms per area in one atomic plane depends on the orientation. The distance between planes depends on it too, and the two effects cancel. Here are three common surfaces:

- (001): each plane has 2 atoms per area a², and the planes are a/4 apart. The density is (2/a²)/(a/4) = 8/a³.
- (110): each plane has 4 atoms per area √2 a², and the planes are a/(2√2) apart. The density is (4/(√2 a²)) × (2√2/a) = 8/a³.
- (111): each plane has 4 atoms per area √3 a². The planes are unevenly spaced, with two of them in each repeat distance a/√3. The density is 2 × (4/(√3 a²)) × (√3/a) = 8/a³.

A layer many planes thick therefore holds N_Si atoms per volume whichever way it was cut.

You can see the same thing by counting atoms. I let a computer build the diamond lattice under each surface, in a column whose cross-section is one lateral repeat of the crystal. It then removed atoms from the top until there were enough for 100 nm of oxide on that cross-section. For (001) the cross-section is a², and the number needed is 22.05 × 0.5431² × 100, or 650 atoms. The depth of the last atom removed was 44.01 nm for (001), 43.99 nm for (110) and 44.16 nm for (111). The formula gives 44.15 nm. Atoms come in planes, so such a count cannot fix the depth more finely than about one plane spacing, which is 0.14 nm for (001) and 0.19 nm for (110). The small differences are of that size.

Orientation does affect how fast the oxide grows. It does not affect how much silicon a given oxide contains.

**Growth time**

The balance compares the wafer before and after, so it does not ask how long the growth took. Let x be the thickness that you would measure at room temperature if you stopped the growth at time t. If the oxide density is the same for every such t, we can differentiate x_Si = r x with respect to time:

dx_Si/dt = r dx/dt.

Both rates fall as the oxide thickens, and their ratio stays fixed. In the Deal-Grove model the thickness follows from

x² + C x = B (t + τ),

where B and C are constants for a given surface orientation and given furnace conditions, and τ is a time offset that sets the thickness at t = 0. You solve this for x at the time of interest. If the wafer was bare at the start, you then multiply by r to find the silicon consumed.

Be careful with the meaning of τ. In dry oxygen the first oxide grows faster than the model says. A τ fitted to the later growth makes up for this, so it is not zero even when the wafer was bare. The thickness that the equation gives at t = 0 is then not a real initial oxide, and it must not be subtracted. For the same reason, do not use the equation during the fast first stage itself, where it gives too thick an oxide.

If the wafer enters the furnace with an oxide of thickness x₀, that part has already been paid for, or was deposited from elsewhere. Provided that this first oxide keeps its thickness in the furnace (a deposited oxide may densify and shrink), the silicon consumed there is

x_Si = r (x − x₀).

**A 100 nm oxide**

For x = 100 nm on a bare wafer,

x_Si = 0.4415 × 100 nm = 44.15 nm,

so about 44 nm of silicon is gone. The boundary between silicon and oxide lies 44 nm below the original surface. The top of the oxide lies

x − x_Si = (1 − r) x = 55.85 nm,

or about 56 nm, above it. If you now dissolve the oxide without attacking the silicon, the bare surface is 44 nm lower than it was at the start.

This gives a way to thin a silicon film in a controlled manner. To remove 50 nm of silicon you need an oxide of thickness

x = x_Si / r = 50 nm / 0.4415 = 113 nm.

This holds for an oxide density of 2.20 g/cm³. With 2.27 g/cm³ the thickness needed would be 110 nm, so for precise thinning you have to know the density of your own oxide.

**How good is the second digit?**

The ratio r is proportional to the oxide density, so a relative error in ρ appears as the same relative error in r. Thermal oxides are not all equally dense. As a rough upper value take 2.27 g/cm³ instead of 2.20 g/cm³, with everything else held fixed. Then

r = 0.4415 × 2.27/2.20 = 0.456.

For the 100 nm oxide this means 1.4 nm more silicon. The second digit has changed from 4 to 6, so 0.44 is a value for oxide with a density near 2.20 g/cm³ and not a universal constant.

Three other effects come out smaller at this thickness. The following estimates use rough inputs and keep the final oxide thickness at 100 nm.

*Thermal stress.* Suppose that the oxide is free of stress while it grows at 1000 °C, and is then cooled to 20 °C. Silicon contracts more than silica, so the wafer squeezes the film sideways. With mean expansion coefficients of 4.0 × 10⁻⁶ K⁻¹ for silicon and 0.5 × 10⁻⁶ K⁻¹ for the oxide, the in-plane elastic strain of the oxide is

e = −(4.0 − 0.5) × 10⁻⁶ K⁻¹ × 980 K = −0.00343.

The minus sign means compression. The top of the film is free, so there is no stress normal to it. Let σ be the stress in both in-plane directions, Y Young's modulus and ν Poisson's ratio. Hooke's law gives

e = (1 − ν) σ / Y,
e_z = −2ν σ / Y,

where e_z is the strain along the normal. The first equation gives σ/Y = e/(1 − ν). Put this into the second:

e_z = −2ν e / (1 − ν).

The relative change of volume is the sum of the three strains:

2e + e_z = 2e [1 − ν/(1 − ν)] = 2e (1 − 2ν)/(1 − ν).

With ν = 0.17 this is 2 × (−0.00343) × 0.66/0.83 = −0.0055. The film is denser than unstressed silica by about 0.55 percent, and 100 nm of it contains 0.24 nm more silicon. With Y = 70 GPa the stress is σ = −0.29 GPa. If your value of ρ was measured on the film while it was attached to the wafer, this effect is already included and must not be added again.

*The interface.* The change from crystal to SiO₂ is not perfectly abrupt, and a thin region between them is richer in silicon than SiO₂. If the excess amounts to one (001) atomic layer, it accounts for a/4 = 0.14 nm of silicon.

*Atoms lost into the wafer.* Oxidation pushes some silicon atoms into the crystal as interstitials. If a fraction f of the consumed atoms fails to stay in the oxide, the balance becomes

(1 − f) N_Si A x_Si = N_ox A x, so x_Si = r x / (1 − f).

For f = 0.001 this adds 0.04 nm.

These three corrections add up to about 0.4 nm, against 1.4 nm from the spread in density. For a real 100 nm furnace oxide, then, the density is what you need to know if you want a better number than "0.44 to 0.46".

The order changes for thin oxides. The density effect is proportional to x and amounts to 0.014 x, while the interface term stays at 0.14 nm. The two are equal at x ≈ 10 nm, and below that the assumed interface layer matters more. For an oxide of 5 nm, r x is 2.2 nm, and the interface term is about 6 percent of it.

**When the ratio itself fails**

Assumption 1 fails badly if silicon leaves as a gas. At high temperature and very low oxygen pressure, volatile SiO can form instead of a solid oxide. The fraction f is then no longer small, and the oxide thickness tells you little about the silicon lost.

Assumption 3 fails on curved surfaces. Consider a long silicon wire that keeps its length. Let R be the radius of the silicon core that remains, s the thickness of silicon consumed, and x the oxide thickness. The original radius was R + s, and the outer radius is now R + x. Equal numbers of silicon atoms per length of wire require

N_Si π [(R + s)² − R²] = N_ox π [(R + x)² − R²].

Expand the squares, cancel R² on each side, and divide by N_Si π:

s (2R + s) = r x (2R + x).

If R is much larger than x and s, the brackets are both close to 2R, and s = r x as on a flat wafer. To find the first correction, write s = r x + δ with δ small. To leading order in x/R the balance becomes

2R δ + r² x² = r x², so δ = r (1 − r) x² / (2R).

Relative to r x, the correction is (1 − r) x/(2R), or 0.28 x/R. It stays below 1 percent if the core radius is more than about 28 times the oxide thickness.

In the opposite limit the core is almost used up, R → 0, and the balance reduces to s² = r x². Then

s/x = √r = 0.66.

The three exponents now have a common meaning. A flat film can expand in one direction and gives r = 0.44. A fully oxidized wire of fixed length can expand in two and gives r^(1/2) = 0.66. A free body can expand in three and gives r^(1/3) = 0.76. In each case the atom balance is the same. What changes is the number of directions that share the swelling, and for your wafer that number is one.
